# Ring plus ladder correlation energy through third order

## Conventions and claim

I work in a finite basis of real, orthonormal, canonical Hartree–Fock (HF) spin orbitals. The indices $i,j,k,l$ are occupied, $a,b,c,d$ are virtual, and $p,q,r,s$ are either. Sums are unrestricted unless I mark them. The operator $\hat p$ annihilates an electron in orbital $p$, $|0\rangle$ is the HF determinant, and braces denote normal ordering with respect to it. I assume a gap between occupied and virtual levels and put the zero of orbital energy at its middle, so that $\varepsilon_i<0<\varepsilon_a$.

In the Coulomb integral $\langle pq|rs\rangle$, the orbitals $p$ and $r$ belong to the first electron. The antisymmetrized integrals $v_{pqrs}=\langle pq|rs\rangle-\langle pq|sr\rangle$ obey $v_{pqrs}=-v_{qprs}=-v_{pqsr}=v_{rspq}$. I count orders with a parameter $\lambda$:

$$H(\lambda)-E_{\rm HF}=F+\lambda V,\qquad F=\sum \varepsilon_p\{\hat p^\dagger\hat p\},\qquad V=\tfrac14\sum v_{pqrs}\{\hat p^\dagger\hat q^\dagger\hat s\hat r\}. \tag{1}$$

The orbitals and their energies stay fixed as $\lambda$ varies, and $\lambda=1$ is the physical Hamiltonian. Since $\langle0|V|0\rangle=0$, the eigenvalue that starts from $|0\rangle$ is $E_c=\lambda^2E_2+\lambda^3E_3+O(\lambda^4)$. The sum $E_2+E_3$ is the third-order Møller–Plesset (MP3) correlation energy.

I define the ring and ladder energies through one type of pair problem,

$$Z=\begin{pmatrix}d_1+\lambda w_1&\lambda u\\ \lambda u^{T}&d_2+\lambda w_2\end{pmatrix},\qquad \eta=\begin{pmatrix}1&0\\0&-1\end{pmatrix}. \tag{2}$$

Here $d_1,d_2$ are positive diagonal matrices and $w_1,w_2$ are symmetric. The two channels have the following entries.

| Entry | Ladder | Ring |
|---|---|---|
| first block | pairs $a<b$ | all pairs $ia$ |
| second block | pairs $i<j$ | all pairs $ia$ |
| $d_1$ | $\varepsilon_a+\varepsilon_b$ | $\varepsilon_a-\varepsilon_i$ |
| $d_2$ | $-\varepsilon_i-\varepsilon_j$ | $\varepsilon_a-\varepsilon_i$ |
| $w_1$ | $v_{abcd}$ | $W_{ia,jb}=v_{ajib}$ |
| $w_2$ | $v_{ijkl}$ | $W_{ia,jb}$ |
| $u$ | $v_{abij}$ | $B_{ia,jb}=v_{abij}$ |

I require $Z$ to be positive definite, which the gap guarantees for small $\lambda$. Then $\eta Z$ is similar to the symmetric matrix $Z^{1/2}\eta Z^{1/2}$, so its eigenvalues $\Omega_n$ are real. By Sylvester's law of inertia, the number of positive ones equals the dimension of the first block. To each pair problem I assign the energy

$$\mathcal E=\sum_{\Omega_n>0}\Omega_n-\operatorname{tr}(d_1+\lambda w_1). \tag{3}$$

The particle–particle random-phase approximation (RPA) and the particle–hole RPA with exchange are then

$$E_{\rm pp}=\mathcal E_{\rm lad},\qquad E_{\rm RPAx}=\tfrac14\,\mathcal E_{\rm ring}. \tag{4}$$

The factor $1/4$ is part of my convention, and the ring problem includes the spin-flip pairs. I want to prove

$$E_{\rm RL}\equiv E_{\rm pp}+2E_{\rm RPAx}-2\lambda^2E_2=\lambda^2E_2+\lambda^3E_3+O(\lambda^4). \tag{5}$$

## Route 1: wave function and amplitude equations

### The perturbation series

Acting on $|0\rangle$, the operator $V$ creates two particles and two holes. The first-order Rayleigh–Schrödinger wave function is therefore

$$|\Psi_1\rangle=\tfrac14\sum t_{ij}^{ab}\,\hat a^\dagger\hat b^\dagger\hat j\hat i\,|0\rangle,\qquad t_{ij}^{ab}=-\frac{v_{abij}}{\varepsilon_a+\varepsilon_b-\varepsilon_i-\varepsilon_j}. \tag{6}$$

With a vanishing first-order energy, the next two coefficients are

$$E_2=\langle0|V|\Psi_1\rangle=\tfrac14\sum v_{abij}\,t_{ij}^{ab},\qquad E_3=\langle\Psi_1|V|\Psi_1\rangle .$$

Both states in $E_3$ are double excitations, so I need the part of $V$ that conserves the numbers of particles and holes:

$$V_0=\sum_{a<b,\,c<d}v_{abcd}\,(\hat b\hat a)^\dagger(\hat d\hat c)+\sum_{i<j,\,k<l}v_{ijkl}\,(\hat k^\dagger\hat l^\dagger)^\dagger(\hat i^\dagger\hat j^\dagger)+\sum W_{jb,kc}\,(\hat j^\dagger\hat b)^\dagger(\hat k^\dagger\hat c). \tag{7}$$

The last term collects the four equal ways of placing one occupied and one virtual index on both the creators and the annihilators in (1), which cancels the factor $1/4$. Using the antisymmetry of $t$, I find

$$\hat d\hat c\,|\Psi_1\rangle=\sum_{i<j}t_{ij}^{cd}\,\hat j\hat i\,|0\rangle,\qquad \hat i^\dagger\hat j^\dagger|\Psi_1\rangle=\sum_{a<b}t_{ij}^{ab}\,\hat a^\dagger\hat b^\dagger|0\rangle,\qquad \hat k^\dagger\hat c\,|\Psi_1\rangle=\sum_{ia}t_{ik}^{ac}\,\hat a^\dagger\hat i\,|0\rangle .$$

The determinants in each sum are orthonormal. Taking overlaps gives $E_3=E_3^{pp}+E_3^{hh}+E_3^{ph}$, with

$$E_3^{pp}=\tfrac18\sum t_{ij}^{ab}\,v_{abcd}\,t_{ij}^{cd},\qquad E_3^{hh}=\tfrac18\sum t_{ij}^{ab}\,v_{ijkl}\,t_{kl}^{ab},\qquad E_3^{ph}=\sum t_{ij}^{ab}\,W_{jb,kc}\,t_{ik}^{ac}. \tag{8}$$

Each factor $1/8$ comes from releasing three ordered pairs into unrestricted sums.

### The pair problem as a Riccati equation

At $\lambda=0$ the invariant subspace of $\eta Z$ with positive eigenvalues is the first block. A gap separates these eigenvalues from the negative ones, so the subspace is analytic in $\lambda$ near zero. I can therefore write it with an amplitude matrix $T$ that vanishes at $\lambda=0$:

$$\eta Z\begin{pmatrix}1\\T\end{pmatrix}=\begin{pmatrix}1\\T\end{pmatrix}M .$$

The eigenvalues of $M$ are the positive $\Omega_n$. The upper row gives $M=d_1+\lambda w_1+\lambda uT$. Putting this into the lower row and into (3), I obtain

$$\lambda u^T+(d_2+\lambda w_2)T+T(d_1+\lambda w_1)+\lambda TuT=0,\qquad \mathcal E=\lambda\operatorname{tr}(uT). \tag{9}$$

In the ring channel this says $E_{\rm RPAx}=\tfrac14\operatorname{tr}(BT)$ at $\lambda=1$.

Now I insert $T=\lambda T_1+\lambda^2T_2+\dots$. The quadratic term starts at $\lambda^3$ in the amplitude equation, hence at $\lambda^4$ in the energy. The first two orders are

$$d_2T_1+T_1d_1=-u^T,\qquad d_2T_2+T_2d_1=-(w_2T_1+T_1w_1). \tag{10}$$

The transpose of the first equation is $u=-(T_1^Td_2+d_1T_1^T)$. With the cyclic property of the trace it eliminates $T_2$:

$$\operatorname{tr}(uT_2)=-\operatorname{tr}\left[T_1^T(d_2T_2+T_2d_1)\right]=\operatorname{tr}\left[T_1^T(w_2T_1+T_1w_1)\right].$$

For either channel, then,

$$\mathcal E=\lambda^2\operatorname{tr}(uT_1)+\lambda^3\left[\operatorname{tr}(T_1w_1T_1^T)+\operatorname{tr}(T_1^Tw_2T_1)\right]+O(\lambda^4). \tag{11}$$

### The two channels

For the ladder, (10) gives $(T_1)_{ij,ab}=t_{ij}^{ab}$ with $i<j$ and $a<b$. Each distinct double excitation occurs once, so $\operatorname{tr}(uT_1)=E_2$. The traces with $w_1$ and $w_2$ are the ordered-pair forms of $E_3^{pp}$ and $E_3^{hh}$:

$$E_{\rm pp}=\lambda^2E_2+\lambda^3\left(E_3^{pp}+E_3^{hh}\right)+O(\lambda^4). \tag{12}$$

For the ring, (10) gives the symmetric matrix $(T_1)_{ia,jb}=t_{ij}^{ab}$ with all four indices free. Each distinct double excitation occurs four times, so $\operatorname{tr}(BT_1)=4E_2$. Each of the two third-order traces equals $\operatorname{tr}(T_1WT_1)=E_3^{ph}$. After division by four,

$$E_{\rm RPAx}=\lambda^2E_2+\tfrac12\lambda^3E_3^{ph}+O(\lambda^4). \tag{13}$$

Adding twice (13) to (12) gives all of $E_3$ together with three copies of $E_2$. Subtracting two copies proves (5).

The same expansions fix the weights. For $\alpha E_{\rm pp}+\beta E_{\rm RPAx}+\gamma\lambda^2E_2$ to match $E_c$ through third order, I need $\alpha+\beta+\gamma=1$ and

$$(\alpha-1)\left(E_3^{pp}+E_3^{hh}\right)+\left(\tfrac12\beta-1\right)E_3^{ph}=0 .$$

Among Hamiltonians of the form (1), I can vary $v_{abcd}$ and $W$ independently at fixed $t$. Constant weights that serve all of them must therefore be $\alpha=1$, $\beta=2$, $\gamma=-2$.

## Route 2: Green's functions and diagram counting

I start again from (1) to (4) and use none of the results (6) to (13).

### The pair energy as a frequency integral

I define a free pair propagator on the imaginary frequency axis and a vertex matrix,

$$g(\omega)=\begin{pmatrix}(d_1-\mathrm i\omega)^{-1}&0\\0&(d_2+\mathrm i\omega)^{-1}\end{pmatrix},\qquad \mathcal V=\begin{pmatrix}w_1&u\\u^T&w_2\end{pmatrix}.$$

They satisfy $Z-\mathrm i\omega\eta=g^{-1}(1+\lambda g\mathcal V)$. If $\Omega_{0n}$ are the eigenvalues of $\eta Z$ at $\lambda=0$, taking determinants gives

$$\left|\det(1+\lambda g\mathcal V)\right|^2=\prod_n\frac{\Omega_n^2+\omega^2}{\Omega_{0n}^2+\omega^2}.$$

All frequency and time integrals below run over the real line. For real nonzero $x$ and $y$,

$$\int\frac{d\omega}{2\pi}\,\ln\frac{x^2+\omega^2}{y^2+\omega^2}=|x|-|y|,\qquad \int\frac{d\omega}{2\pi}\,\frac{|x|}{x^2+\omega^2}=\frac12 .$$

The integral of $\ln|\det(1+\lambda g\mathcal V)|$ is thus $\tfrac12(\sum|\Omega_n|-\operatorname{tr}d_1-\operatorname{tr}d_2)$, and that of $\operatorname{Re}\operatorname{tr}(g\mathcal V)$ is $\tfrac12(\operatorname{tr}w_1+\operatorname{tr}w_2)$. The trace of $\eta Z$ supplies $\sum\Omega_n=\operatorname{tr}(d_1+\lambda w_1)-\operatorname{tr}(d_2+\lambda w_2)$, which I use to remove the negative eigenvalues. Comparison with (3) leaves

$$\mathcal E=\int\frac{d\omega}{2\pi}\left[\ln\left|\det(1+\lambda g\mathcal V)\right|-\lambda\operatorname{Re}\operatorname{tr}(g\mathcal V)\right]. \tag{14}$$

Let $d_{\min}$ be the smallest diagonal entry of $d_1$ and $d_2$, and let $\|\mathcal V\|$ be the spectral norm. For $|\lambda|\,\|\mathcal V\|<d_{\min}$ the logarithm can be expanded at every frequency:

$$\mathcal E=\sum_{n\ge2}\frac{(-1)^{n+1}\lambda^n}{n}\,I_n,\qquad I_n=\int\frac{d\omega}{2\pi}\operatorname{tr}\left[(g\mathcal V)^n\right]. \tag{15}$$

Each $I_n$ is real because $g(-\omega)=g(\omega)^*$.

### Pair propagators from one-electron propagators

I pass to imaginary time with $g(\tau)=\int\frac{d\omega}{2\pi}e^{-\mathrm i\omega\tau}g(\omega)$. With $\theta$ the unit step, the two blocks become $\theta(\tau)e^{-d_1\tau}$ and $\theta(-\tau)e^{d_2\tau}$. The convolution theorem turns $I_n$ into a closed chain with $\tau_n=0$:

$$I_n=\int d\tau_1\cdots d\tau_{n-1}\operatorname{tr}\left[\mathcal V g(\tau_1-\tau_2)\,\mathcal V g(\tau_2-\tau_3)\cdots\mathcal V g(\tau_n-\tau_1)\right].$$

I define the HF Green's function without a leading minus sign, $G_p(\tau)=\langle0|\mathcal T\,\hat p(\tau)\hat p^\dagger(0)|0\rangle$. Here $\mathcal T$ orders times and the operators evolve with $F$, so

$$G_a(\tau)=\theta(\tau)\,e^{-\varepsilon_a\tau},\qquad G_i(\tau)=-\theta(-\tau)\,e^{-\varepsilon_i\tau}.$$

Both columns of the table of entries can now be written without reference to blocks:

$$\begin{aligned}g^{\rm lad}_{pq}(\tau)&=G_p(\tau)G_q(\tau),&\mathcal V^{\rm lad}_{pq,rs}&=v_{pqrs}\quad(p<q,\ r<s),\\ g^{\rm ring}_{pq}(\tau)&=-G_p(\tau)G_q(-\tau),&\mathcal V^{\rm ring}_{pq,rs}&=v_{psqr}.\end{aligned} \tag{16}$$

The step functions select the pairs $ab$ and $ij$ in the first line, and $ai$ and $ia$ in the second. These are the two blocks of the respective channel.

### The linked-cluster expansion

For a nondegenerate reference, the linked-cluster theorem gives

$$E_n=\frac{(-1)^{n+1}}{n!}\int d\tau_1\cdots d\tau_{n-1}\,\langle0|\mathcal T\,V(\tau_1)\cdots V(\tau_{n-1})V(0)|0\rangle_{\rm connected}. \tag{17}$$

I evaluate this by Wick's theorem. Each vertex has two incoming and two outgoing lines. Because $V$ is normal ordered, no line returns to the vertex it left.

**Second order.** All four lines join the two vertices. There are four contractions, equal by the antisymmetry of $v$, and each gives

$$\Lambda=\int d\tau\sum v_{pqrs}\,v_{rspq}\,G_r(\tau)G_s(\tau)G_p(-\tau)G_q(-\tau).$$

Hence $E_2=-\frac{1}{2!}\frac{4}{4^2}\Lambda=-\Lambda/8$. If I group parallel lines into pairs, the two ordered-pair sums in (16) give $I_2^{\rm lad}=\Lambda/4$. If I group antiparallel lines, the sums are unrestricted and the two minus signs cancel, so $I_2^{\rm ring}=\Lambda$. One diagram thus belongs to both channels:

$$E_2=-\tfrac12I_2^{\rm lad}=-\tfrac18I_2^{\rm ring}. \tag{18}$$

**Third order.** Let $n_{12}$, $n_{13}$, $n_{23}$ count the lines between the vertices. The condition $n_{12}+n_{13}=4$ and its two partners force all three numbers to equal two. Suppose $m$ lines run from vertex 2 to vertex 1. The balance of incoming and outgoing lines then requires $m$ lines from 3 to 2 and $m$ lines from 1 to 3. The cases $m=0,1,2$ therefore exhaust the contractions.

For $m=2$ each link joins a pair of annihilators to a pair of creators:

$$\langle0|\mathcal T\,(\hat s\hat r)(\tau)\,(\hat p^\dagger\hat q^\dagger)(0)|0\rangle=G_r(\tau)G_s(\tau)\left(\delta_{rp}\delta_{sq}-\delta_{rq}\delta_{sp}\right).$$

Pairs of fermion operators move past one another without a sign, so the chain closes with a plus sign. Each link has two equal pairings, making $2^3$ contractions. The case $m=0$ is the same chain traversed backwards and doubles the count. Restricting the three pair sums to ordered pairs brings another $2^3$. The coefficient of $I_3^{\rm lad}$ in (17) is

$$\frac1{3!}\cdot\frac1{4^3}\cdot2\cdot2^3\cdot2^3=\frac13 .$$

For $m=1$ I choose at each vertex which creator and which annihilator connect to the preceding vertex. That makes four choices per vertex, all equal by antisymmetry. For each choice I write the vertex as $v_{psqr}\{(\hat p^\dagger\hat q)(\hat s^\dagger\hat r)\}$, an even permutation of the form in (1). A link is then

$$\langle0|\mathcal T\,(\hat s^\dagger\hat r)(\tau)\,(\hat p^\dagger\hat q)(0)|0\rangle_{\rm connected}=-G_r(\tau)G_s(-\tau)\,\delta_{rp}\delta_{sq}.$$

This is the ring propagator of (16), sign included. Reversing the chain gives no new contraction, since $m=1$ maps to itself. The coefficient of $I_3^{\rm ring}$ is $\frac1{3!}\cdot\frac1{4^3}\cdot4^3=\frac16$, and altogether

$$E_3=\tfrac13I_3^{\rm lad}+\tfrac16I_3^{\rm ring}. \tag{19}$$

### Comparing the weights

Equations (4), (15) and (18) give

$$E_{\rm pp}=\lambda^2E_2+\tfrac13\lambda^3I_3^{\rm lad}+O(\lambda^4),\qquad E_{\rm RPAx}=\lambda^2E_2+\tfrac1{12}\lambda^3I_3^{\rm ring}+O(\lambda^4). \tag{20}$$

The ladder has the third-order weight that (19) demands, and the ring has half of it. In $E_{\rm pp}+2E_{\rm RPAx}$ both weights are right and the second-order diagram appears three times. Removing two copies proves (5) again.

To compare the routes term by term, I use the residue integral for positive $x,y,z$,

$$\int\frac{d\omega}{2\pi}\,\frac1{(x-\mathrm i\omega)(y-\mathrm i\omega)(z+\mathrm i\omega)}=\frac1{(x+z)(y+z)}.$$

Terms of $I_3$ with all three propagators in one block have their poles in one half-plane and vanish. Each remaining term occurs in three cyclic positions, so $I_3/3$ is the bracket in (11). It follows that $I_3^{\rm lad}/3=E_3^{pp}+E_3^{hh}$ and $I_3^{\rm ring}/6=E_3^{ph}$.

## Direct rings with screened exchange in place of RPAx

The direct RPA (dRPA) is the ring problem with $w_1=w_2=u=\tilde B$, where $\tilde B_{ia,jb}=\langle ab|ij\rangle$. I call its amplitude $\tilde T$ and define dRPA plus second-order screened exchange (SOSEX) by $E_{\rm S}=\tfrac12\lambda\operatorname{tr}(B\tilde T)$.

In the second-order term, the antisymmetry of $B$ lets me replace $\langle ab|ij\rangle$ by $\tfrac12v_{abij}$, which gives $E_2$. In the third-order term I eliminate $\tilde T_2$ as I did after (10), which gives $\operatorname{tr}(T_1\tilde B\tilde T_1)$. The combination $E_{\rm SL}=E_{\rm S}+E_{\rm pp}-\lambda^2E_2$ therefore obeys

$$E_{\rm SL}-E_c=\lambda^3\left[\operatorname{tr}(T_1\tilde B\tilde T_1)-\operatorname{tr}(T_1WT_1)\right]+O(\lambda^4). \tag{21}$$

The subtraction removes the double counting at second order. The model below shows that the third-order bracket does not vanish in general.

## Minimal-basis H₂

### Closed forms

I take two electrons in a real bonding orbital 1, with a real antibonding orbital 2 empty. My abbreviations are

$$\Delta=\varepsilon_2-\varepsilon_1,\quad J=\langle12|12\rangle,\quad \kappa=\langle11|22\rangle,\quad J_{nn}=\langle nn|nn\rangle,\quad \sigma=J_{11}+J_{22}.$$

The two spin-conserving pairs have $W$ with diagonal $\kappa-J$ and off-diagonal $\kappa$, and $B$ with zero diagonal and off-diagonal $\kappa$. The two spin-flip pairs have $W$ equal to $-J$ times the unit matrix, and $B$ with zero diagonal and off-diagonal $-\kappa$. Thus $W$ and $B$ commute. Their joint eigenvalues are $(2\kappa-J,\,\kappa)$ for the singlet and $(-J,\,\pm\kappa)$ for the three triplet components. The matrix $\tilde B$ has eigenvalue $2\kappa$ on the singlet and zero on the triplet.

Each pair problem now splits into problems with one-dimensional blocks. If $y$ is the mean diagonal element of $Z$ and $k$ its off-diagonal element, (3) equals $f(y,k)=\sqrt{y^2-k^2}-y$. Therefore

$$E_{\rm pp}=f\left(\Delta+\tfrac12\lambda\sigma,\ \lambda\kappa\right),\qquad E_{\rm S}=\tfrac14f\left(\Delta+2\lambda\kappa,\ 2\lambda\kappa\right),$$

$$E_{\rm RPAx}=\tfrac14f\left(\Delta+\lambda(2\kappa-J),\ \lambda\kappa\right)+\tfrac34f\left(\Delta-\lambda J,\ \lambda\kappa\right).$$

By inversion symmetry, $|0\rangle$ couples to a single determinant, the one with both electrons in orbital 2. The coupling is $\lambda\kappa$, and by (7) the diagonal element of $V$ in that determinant is $\sigma+\operatorname{tr}W=\sigma-4J+2\kappa$. Full configuration interaction in this basis gives, for $y_c>0$,

$$E_c=y_c-\sqrt{y_c^2+\lambda^2\kappa^2},\qquad y_c=\Delta+\tfrac12\lambda(\sigma-4J+2\kappa).$$

Its Taylor coefficients are

$$E_2=-\frac{\kappa^2}{2\Delta},\qquad E_3=\frac{\kappa^2(\sigma-4J+2\kappa)}{4\Delta^2},\qquad E_4=-\frac{\kappa^2\left[(\sigma-4J+2\kappa)^2-\kappa^2\right]}{8\Delta^3}.$$

For the pair energies I use

$$f(\Delta+\lambda w,\lambda\kappa)=-\frac{\lambda^2\kappa^2}{2\Delta}+\frac{\lambda^3\kappa^2w}{2\Delta^2}-\frac{\lambda^4\kappa^2(4w^2+\kappa^2)}{8\Delta^3}+O(\lambda^5).$$

The third-order coefficient of $E_{\rm pp}$ is $\kappa^2\sigma/(4\Delta^2)$, and that of $2E_{\rm RPAx}$ is $\kappa^2(2\kappa-4J)/(4\Delta^2)$. They add up to $E_3$, as (5) requires. The third-order coefficient of $E_{\rm S}$ is $\kappa^3/\Delta^2$. The leading errors of the two combinations are

$$E_{\rm RL}-E_c=-\frac{\lambda^4\kappa^2}{2\Delta^3}\left[\sigma(2J-\kappa)-2J^2+2J\kappa+2\kappa^2\right]+O(\lambda^5), \tag{22}$$

$$E_{\rm SL}-E_c=\frac{\lambda^3\kappa^2(\kappa+2J)}{2\Delta^2}+O(\lambda^4). \tag{23}$$

The coefficient in (23) is positive for positive $J$ and $\kappa$, so $E_{\rm SL}$ departs from MP3 at third order.

### Numbers at the model's equilibrium

I use atomic units and place one normalized Gaussian, proportional to $e^{-\zeta r^2}$, on each of two protons $A$ and $B$ a distance $R$ apart. The exponent $\zeta$ has the assumed value 0.4 bohr⁻², and all the numbers below belong to this model. The overlap is $S=e^{-\zeta R^2/2}$, and orbitals 1 and 2 are the normalized sum and difference of the two Gaussians.

I write $\phi(r)=\operatorname{erf}(\sqrt\zeta\,r)/r$ and $\psi(r)=\operatorname{erf}(\sqrt{2\zeta}\,r)/r$, with their limits at $r=0$. The Gaussian product rule gives the one-electron integrals

$$h_{AA}=\tfrac32\zeta-\psi(0)-\psi(R),\qquad h_{AB}=S\left[\tfrac12\zeta(3-\zeta R^2)-2\psi(R/2)\right],\qquad h_{1,2}=\frac{h_{AA}\pm h_{AB}}{1\pm S},$$

and the two-electron integrals

$$J_{11},J_{22}=\frac{(1+2S^2)\phi(0)+\phi(R)\pm4S\phi(R/2)}{2(1\pm S)^2},$$

$$J=\frac{(1-2S^2)\phi(0)+\phi(R)}{2(1-S^2)},\qquad \kappa=\frac{\phi(0)-\phi(R)}{2(1-S^2)}.$$

The upper signs refer to orbital 1. The gap is $\Delta=h_2-h_1+2J-\kappa-J_{11}$.

I define equilibrium as the minimum of $E_{\rm HF}=2h_1+J_{11}+1/R$, which lies at $R$ = 1.51 bohr. There, in hartree, $\Delta$ = 0.9790, $J_{11}$ = 0.6583, $J_{22}$ = 0.5649, $J$ = 0.5730 and $\kappa$ = 0.1407. These values satisfy $\Delta-J>\kappa>0$ and $(\Delta+J_{11})(\Delta+J_{22})>\kappa^2$, so each $Z$ is positive definite at $\lambda=1$. Since $Z$ is linear in $\lambda$, it is positive definite for $0\le\lambda\le1$, and $y_c$ is also positive on that interval.

The second-order energy is −0.0101 hartree. At third order the ladders contribute 0.00632 hartree and the rings −0.0104 hartree, for a total of −0.00406 hartree. The closed forms give the following values in hartree, with the limits taken from (22) and (23).

| $\lambda$ | $E_c$ | $(E_{\rm RL}-E_c)/\lambda^4$ | $(E_{\rm SL}-E_c)/\lambda^3$ |
|---|---|---|---|
| limit at 0 | 0 | −0.00816 | 0.0133 |
| 0.01 | −1.01 × 10⁻⁶ | −0.00816 | 0.0133 |
| 0.1 | −1.05 × 10⁻⁴ | −0.00821 | 0.0130 |
| 1 | −0.0167 | −0.0143 | 0.0126 |

The fourth-order coefficient of the error is nonzero, so the agreement in (5) cannot be extended to fourth order in general. At $\lambda=1$ I find $E_{\rm RL}$ = −0.0310 hartree, against $E_c$ = −0.0167 hartree and an MP3 value of −0.0142 hartree. In this model $E_{\rm RL}$ lies below $E_c$, and its error is larger in magnitude than that of either $E_2$ or $E_2+E_3$.

## What each route assumes

**Shared premises.** Both routes use a finite basis of real orbitals, a single reference determinant with a gap, and the same unscreened antisymmetrized interaction in both channels. Both keep the orbital energies fixed while $\lambda$ varies, and both sum over all spin sectors. The HF condition enters as the absence of a one-body term in $V$. If I added $\sum z_{pq}\{\hat p^\dagger\hat q\}$ to $V$ with real symmetric $z$, then $\Psi_1$ would gain single excitations and $E_2$ would gain $-\sum z_{ia}^2/(\varepsilon_a-\varepsilon_i)$, which has no counterpart in (2).

**Route 1.** I assume nondegenerate Rayleigh–Schrödinger theory and select the solution of (9) that vanishes at $\lambda=0$. The gap makes this branch analytic near zero and makes (10) uniquely solvable. The HF condition confines $\Psi_1$ to double excitations. The weights follow from the antisymmetry of the first-order amplitude $t$, and I need no antisymmetry of the full ring amplitude $T$. This route uses no propagator and no linked-cluster theorem.

**Route 2.** I assume Wick's theorem and the linked-cluster theorem, with the gap making the propagators decay in imaginary time. The integral (14) needs a positive definite $Z$, and I expanded it under the further condition $|\lambda|\,\|\mathcal V\|<d_{\min}$. The HF condition removes lines that return to their own vertex, which leaves one diagram at second order and two at third. The weights follow from counting contractions with an antisymmetric vertex. This route uses no wave-function correction and no amplitude equation.

Under either set of premises, (5) is an equality of Taylor coefficients at $\lambda=0$ through $\lambda^3$. Evaluating $E_{\rm RL}$ at $\lambda=1$ from (3) takes the additional premise that both pair matrices are positive definite there.